# Optical Hall conductivity of a massive Dirac cone: test program

```python
"""Optical Hall conductivity of one massive Dirac cone, T = 0, midgap.

H = a (kx sx + ky sy) + m sz, with a = hbar v and carrier charge -e.
Result under test, for fields exp(-i w t) and W = hbar w + i Gamma:
  sigma_xy = -(e^2/h) (m/W) [artanh(W/(2 E1)) - artanh(W/(2 E2))]
where transitions between -E and +E count for E1 < E < E2.
The clean cone has E1 = |m|, E2 = infinity, Gamma -> 0+.
Energies are in meV and lengths in nm, except in the tests that set
m = a = hbar = e = 1. Conductivities are in units of e^2/h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def hall(photon, mass, width=0.0, e_low=None, e_high=np.inf):
    """Derived closed form, in e^2/h."""
    w = photon + 1j * max(width, 1e-13)
    low = abs(mass) if e_low is None else e_low
    upper = 0.0 if np.isinf(e_high) else np.arctanh(w / (2 * e_high))
    return -(mass / w) * (np.arctanh(w / (2 * low)) - upper)


def polar_grid(k_low, k_high, n_radial, n_angle):
    x, wx = np.polynomial.legendre.leggauss(n_radial)
    k = 0.5 * (k_high - k_low) * x + 0.5 * (k_high + k_low)
    wk = 0.5 * (k_high - k_low) * wx * k
    angle = 2 * np.pi * (np.arange(n_angle) + 0.3) / n_angle
    kx = np.outer(k, np.cos(angle)).ravel()
    ky = np.outer(k, np.sin(angle)).ravel()
    weight = np.repeat(wk, n_angle) * 2 * np.pi / n_angle
    return kx, ky, weight / (2 * np.pi) ** 2


SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.array([[1, 0], [0, -1]], complex)


def kubo_hall(photon, width, mass, a, k_low, k_high, warp=0.0):
    """Kubo sum over numerically diagonalized states, in e^2/h."""
    kx, ky, weight = polar_grid(k_low, k_high, 800, 24)

    def col(values):
        return values[:, None, None]

    sz_part = mass + warp * (kx**3 - 3 * kx * ky**2)
    ham = a * (col(kx) * SX + col(ky) * SY) + col(sz_part) * SZ
    dhx = a * SX + col(3 * warp * (kx**2 - ky**2)) * SZ
    dhy = a * SY - col(6 * warp * kx * ky) * SZ
    energy, states = np.linalg.eigh(ham)
    bra = states.conj().transpose(0, 2, 1)
    vx, vy = bra @ dhx @ states, bra @ dhy @ states
    w = photon + 1j * width
    total = 0.0
    for n, m, occupation in ((0, 1, 1.0), (1, 0, -1.0)):
        diff = energy[:, n] - energy[:, m]
        total = total + occupation * vx[:, n, m] * vy[:, m, n] / (
            diff * (w + diff))
    return -1j * 2 * np.pi * np.sum(weight * total)


def driven_spins(photon, k_high):
    """Current along x under E_y = F cos(w t); m = a = hbar = e = 1."""
    kx, ky, weight = polar_grid(0.0, k_high, 24, 8)
    field, ramp_periods, measured, per_period = 1e-3, 20, 6, 300
    period = 2 * np.pi / photon
    dt, ramp = period / per_period, ramp_periods * period

    def rate(t, s):
        u = min(t / ramp, 1.0)
        envelope = u - np.sin(2 * np.pi * u) / (2 * np.pi)
        dy = ky - field / photon * envelope * np.sin(photon * t)
        return 2 * np.array([dy * s[2] - s[1], s[0] - kx * s[2],
                             kx * s[1] - dy * s[0]])

    spin = -np.array([kx, ky, np.ones_like(kx)])
    spin = spin / np.sqrt(kx**2 + ky**2 + 1)
    cosine = sine = 0.0
    for step in range((ramp_periods + measured) * per_period):
        t = step * dt
        if step >= ramp_periods * per_period:
            current = -np.sum(weight * spin[0])
            cosine += current * np.cos(photon * t)
            sine += current * np.sin(photon * t)
        r1 = rate(t, spin)
        r2 = rate(t + dt / 2, spin + dt / 2 * r1)
        r3 = rate(t + dt / 2, spin + dt / 2 * r2)
        r4 = rate(t + dt, spin + dt * r3)
        spin = spin + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    scale = 2 * np.pi * 2 / (measured * per_period * field)
    return scale * (cosine + 1j * sine)


# Example inputs: illustrative values, not a matched set for one material
speed = 5e5          # m/s
mass = 25.0          # meV
gamma = 1.0          # meV
e_cut = 200.0        # meV, end of the Dirac energy range
warp = 250.0         # meV nm^3
dielectric = 25.0    # mean of the two sides of the surface
temperature = 30.0   # K
density = 1e-3       # nm^-2, equal to 1e11 cm^-2
a = const.hbar * speed / const.e * 1e12      # meV nm
gap = 2 * mass
k_cut = np.sqrt(e_cut**2 - mass**2) / a

# Test: real-time dynamics against the closed form, below the gap
spin_result = driven_spins(1.2, 4.0)
spin_formula = hall(1.2, 1.0, e_high=np.sqrt(17.0))
assert abs(spin_result - spin_formula) < 1e-3

# Test: Kubo sum, both mass signs, below, at and above the gap
largest_error = 0.0
for trial_mass in (mass, -mass):
    for photon in (0.0, 40.0, 50.0, 75.0):
        direct = kubo_hall(photon, gamma, trial_mass, a, 0.0, k_cut)
        formula = hall(photon, trial_mass, gamma, e_high=e_cut)
        largest_error = max(largest_error, abs(direct - formula))
assert largest_error < 1e-5

# Test: states below a Fermi wavevector blocked
k_fermi = np.sqrt(4 * np.pi * density)
mu = np.sqrt(mass**2 + (a * k_fermi) ** 2)
direct = kubo_hall(40.0, gamma, mass, a, k_fermi, k_cut)
assert abs(direct - hall(40.0, mass, gamma, mu, e_cut)) < 1e-5

# Test: static limit, and real part above the gap from the absorption
assert abs(hall(1e-4, mass) + 0.5) < 1e-8
assert abs(hall(1e-4, -mass) - 0.5) < 1e-8
x0 = 1.5


def absorption(x):
    return hall(x * gap, mass).imag


near = quad(lambda x: x * absorption(x) / (x + x0), 1, 3,
            weight="cauchy", wvar=x0)[0]
far = quad(lambda x: x * absorption(x) / (x**2 - x0**2), 3, np.inf)[0]
kk_real = 2 / np.pi * (near + far)
assert abs(kk_real - hall(x0 * gap, mass).real) < 1e-6

# Test: logarithmic law on both sides of the gap frequency
for delta in (1e-6, -1e-6):
    log_law = -0.25 * np.log(2 / abs(delta))
    assert abs(hall(gap * (1 - delta), mass).real - log_law) < 1e-5


# Test: a step in absorption gives the logarithm, a linear onset does not
def dispersion(x, onset):
    return quad(lambda y: onset(y) / (1 - (x * y) ** 2), 0, 1,
                limit=300)[0]


def growth(onset):
    return dispersion(1 - 1e-5, onset) - dispersion(1 - 1e-3, onset)


step_growth = growth(lambda y: 1.0)
soft_growth = growth(lambda y: 1.0 - y)
assert abs(step_growth - 0.5 * np.log(100)) < 0.01
assert abs(soft_growth) < 0.01

# Sizes of neglected effects
thermal_loss = quad(
    lambda y: 2 / (1 + np.exp(-mass / (const.k * temperature / const.e
                                      * 1e3 * y)))
    * np.exp(-mass / (const.k * temperature / const.e * 1e3 * y)),
    0, 1, epsabs=1e-14)[0]
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12  # meV nm
coupling = coulomb / (dielectric * a)
binding = mass * coupling**2
tunnel_field = mass**2 / a * 10          # meV/(e nm) to kV/cm
saturation_field = gamma * gap / a * 10
warp_static = (kubo_hall(0.0, gamma, mass, a, 0, k_cut, warp)
               - kubo_hall(0.0, gamma, mass, a, 0, k_cut)).real
warp_edge = (kubo_hall(gap, gamma, mass, a, 0, k_cut, warp)
             - kubo_hall(gap, gamma, mass, a, 0, k_cut)).real
unit = const.e**2 / const.h

print(f"Tests, m = a = 1: driven spins, hw = 1.2: "
      f"{spin_result.real:.5f} e2/h")
print(f"  closed form, same energy range: {spin_formula.real:.5f} e2/h")
print(f"Largest Kubo-sum deviation: {largest_error:.1e} e2/h")
print(f"Kramers-Kronig real part at x = {x0}: {kk_real:.5f} e2/h")
print(f"  closed form: {hall(x0 * gap, mass).real:.5f} e2/h")
print("Growth of dispersion integral, 1-x from 1e-3 to 1e-5:")
print(f"  step onset {step_growth:.4f}, linear onset {soft_growth:.4f}")
print(f"Speed v = {speed:.1e} m/s; hbar v = {a:.1f} meV nm")
print(f"Mass m = {mass:.1f} meV; gap = {gap:.1f} meV")
print(f"Gap frequency = {gap * 1e-3 * const.e / const.h / 1e12:.2f} THz")
print(f"Broadening Gamma = {gamma:.1f} meV")
print(f"Unit e2/h = {unit * 1e6:.3f} microsiemens")
static = hall(0.0, mass).real
print(f"Static sigma_xy = {static:.4f} e2/h "
      f"= {static * unit * 1e6:.3f} microsiemens")
ratio = (gap + 40.0) / (gap - 40.0)
print(f"At 40 meV: log argument {ratio:.3f}, log {np.log(ratio):.4f}")
print("Clean sigma_xy (photon energy; real; imaginary part):")
for photon in (25.0, 40.0, 49.0, 51.0, 60.0, 75.0, 100.0):
    value = hall(photon, mass)
    print(f"  {photon:5.1f} meV; {value.real:.4f}; "
          f"{value.imag + 0.0:.4f} e2/h")
print(f"Logarithmic law at 49 meV: "
      f"{-0.25 * np.log(2 / (1 - 49 / gap)):.4f} e2/h")
peak = hall(gap, mass, gamma)
print(f"Broadened, at gap: {peak.real:.4f} real, "
      f"{peak.imag:.4f} imaginary, e2/h")
print(f"Dirac range ends at {e_cut:.0f} meV, k = {k_cut:.3f} 1/nm")
print(f"  static value from this range: "
      f"{hall(0.0, mass, e_high=e_cut).real:.4f} e2/h")
print(f"  broadened real part at gap from this range: "
      f"{hall(gap, mass, gamma, e_high=e_cut).real:.4f} e2/h")
print(f"Warping {warp:.0f} meV nm3 (same k range) changes real part by")
print(f"  static {warp_static:+.5f}, at gap {warp_edge:+.5f} e2/h")
print(f"Thermal relative loss, static, {temperature:.0f} K: "
      f"{thermal_loss:.1e}")
print(f"Doping {density * 1e14:.1e} cm-2: mu = {mu:.2f} meV")
print(f"  static {hall(0.0, mass, e_low=mu).real:.4f} e2/h; "
      f"new edge {2 * mu:.2f} meV")
print(f"  broadened real part at 50 meV: "
      f"{hall(gap, mass, gamma, mu).real:.4f} e2/h")
print(f"Dielectric constant {dielectric:.0f}: coupling {coupling:.4f}")
print(f"  estimated pair binding {binding:.2f} meV")
print(f"Tunnelling field scale m^2/(e hbar v): {tunnel_field:.1f} kV/cm")
print(f"Saturation field scale at gap: {saturation_field:.2f} kV/cm")
print("OK")
```

Output:

```
Tests, m = a = 1: driven spins, hw = 1.2: -0.45549 e2/h
  closed form, same energy range: -0.45549 e2/h
Largest Kubo-sum deviation: 1.8e-07 e2/h
Kramers-Kronig real part at x = 1.5: -0.26824 e2/h
  closed form: -0.26824 e2/h
Growth of dispersion integral, 1-x from 1e-3 to 1e-5:
  step onset 2.2991, linear onset 0.0029
Speed v = 5.0e+05 m/s; hbar v = 329.1 meV nm
Mass m = 25.0 meV; gap = 50.0 meV
Gap frequency = 12.09 THz
Broadening Gamma = 1.0 meV
Unit e2/h = 38.740 microsiemens
Static sigma_xy = -0.5000 e2/h = -19.370 microsiemens
At 40 meV: log argument 9.000, log 2.1972
Clean sigma_xy (photon energy; real; imaginary part):
   25.0 meV; -0.5493; -0.0000 e2/h
   40.0 meV; -0.6866; -0.0000 e2/h
   49.0 meV; -1.1722; -0.0000 e2/h
   51.0 meV; -1.1312; -0.7700 e2/h
   60.0 meV; -0.4996; -0.6545 e2/h
   75.0 meV; -0.2682; -0.5236 e2/h
  100.0 meV; -0.1373; -0.3927 e2/h
Logarithmic law at 49 meV: -1.1513 e2/h
Broadened, at gap: -1.1587 real, -0.3720 imaginary, e2/h
Dirac range ends at 200 meV, k = 0.603 1/nm
  static value from this range: -0.4375 e2/h
  broadened real part at gap from this range: -1.0959 e2/h
Warping 250 meV nm3 (same k range) changes real part by
  static -0.00324, at gap -0.00349 e2/h
Thermal relative loss, static, 30 K: 1.1e-05
Doping 1.0e+11 cm-2: mu = 44.57 meV
  static -0.2805 e2/h; new edge 89.13 meV
  broadened real part at 50 meV: -0.3171 e2/h
Dielectric constant 25: coupling 0.1750
  estimated pair binding 0.77 meV
Tunnelling field scale m^2/(e hbar v): 19.0 kV/cm
Saturation field scale at gap: 1.52 kV/cm
OK
```
